\section*{Density of a nondegenerate electron gas near a hard wall}

\section{Statement}

\paragraph{Theorem.} Let independent electrons with isotropic parabolic mass $m$ and two spin states fill the half-space $z>0$. Let the potential be flat there, let the wavefunctions vanish at $z=0$, and let the gas be nondegenerate. If $n_0$ is the density far from the wall, then
\begin{equation}
n(z)=n_0\left[1-\exp\left(-\frac{2mkT z^2}{\hbar^2}\right)\right]
=n_0\left[1-e^{-4\pi z^2/\lambda^2}\right],
\label{profile}
\end{equation}
where $\lambda=h/\sqrt{2\pi mkT}$ is the thermal wavelength, and
\begin{equation}
\int_0^\infty\left[1-\frac{n(z)}{n_0}\right]dz=\frac{\lambda}{4}.
\label{dead}
\end{equation}

The wall therefore removes $n_0\lambda/4$ electrons per unit area, whose charge is $-en_0\lambda/4$ with $e>0$. The same number would be missing if the density were zero for $z<\lambda/4$ and $n_0$ beyond. This equivalent width is the dead layer; the true density has no edge there.

Energies are measured from the band bottom. With chemical potential $\mu$ and fugacity $\zeta=e^{\mu/kT}$, nondegenerate means $\zeta\ll1$, so that a state of energy $E$ has mean occupation $\zeta e^{-E/kT}$. Equations (\ref{profile}) and (\ref{dead}) are the leading order in $\zeta$. It is convenient to define
\begin{equation}
a=\frac{\hbar^2}{2mkT}=\frac{\lambda^2}{4\pi},
\label{a}
\end{equation}
where the second form follows from $\lambda^2=h^2/(2\pi mkT)=2\pi\hbar^2/(mkT)$. A state with wavenumber $k$ then has Boltzmann factor $e^{-ak^2}$. (The $k$ in $kT$ is Boltzmann's constant; elsewhere $k$ is a wavenumber.)

\section{Two lemmas and the proof}

\paragraph{Lemma 1.} Under the assumptions of the theorem,
\begin{equation}
n(z)=\frac{2\zeta}{\pi\lambda^2}\int_0^\infty e^{-ak^2}\left[1-\cos(2kz)\right]dk.
\label{lemma1}
\end{equation}

\paragraph{Proof.} Put a second wall at $z=L$ and let $L\to\infty$ at fixed $z$. The normalized states normal to the wall are $\sqrt{2/L}\,\sin(k_jz)$ with $k_j=\pi j/L$ and $j=1,2,\ldots$. Parallel to the wall take plane waves of wavevector $\mathbf q$ in a periodic area $S$, each with uniform density $1/S$. Including spin,
\begin{equation}
n(z)=2\zeta\left[\frac1S\sum_{\mathbf q}e^{-aq^2}\right]
\left[\frac2L\sum_{j\ge1}e^{-ak_j^2}\sin^2(k_jz)\right].
\end{equation}
For large $S$ the first bracket is
\begin{equation}
\int\frac{d^2q}{(2\pi)^2}e^{-aq^2}
=\frac{1}{4\pi^2}\,\frac{\pi}{a}=\frac1{4\pi a}=\frac1{\lambda^2}.
\end{equation}
In the second bracket the spacing of $k_j$ is $\pi/L$, so the sum tends to $(L/\pi)\int_0^\infty dk$. The bracket becomes $(2/\pi)\int_0^\infty e^{-ak^2}\sin^2(kz)\,dk$. Inserting $2\sin^2(kz)=1-\cos(2kz)$ gives (\ref{lemma1}).

\paragraph{Lemma 2.} For $a>0$,
\begin{equation}
I(z)=\int_0^\infty e^{-ak^2}\cos(2kz)\,dk
=\frac12\sqrt{\frac{\pi}{a}}\;e^{-z^2/a}.
\label{lemma2}
\end{equation}

\paragraph{Proof.} Differentiate under the integral, use $ke^{-ak^2}=-(1/2a)\,d(e^{-ak^2})/dk$, and integrate by parts:
\begin{align}
I'(z)&=-2\int_0^\infty ke^{-ak^2}\sin(2kz)\,dk
=\frac1a\int_0^\infty\frac{d e^{-ak^2}}{dk}\sin(2kz)\,dk\\
&=\frac1a\left[e^{-ak^2}\sin(2kz)\right]_0^\infty
-\frac{2z}{a}\int_0^\infty e^{-ak^2}\cos(2kz)\,dk
=-\frac{2z}{a}I(z).
\end{align}
The boundary term vanishes at both ends. Hence $I(z)=I(0)e^{-z^2/a}$, and $I(0)$ is half the Gaussian integral $\sqrt{\pi/a}$.

\paragraph{Proof of the theorem.} By (\ref{a}), $I(0)=\frac12\sqrt{4\pi^2/\lambda^2}=\pi/\lambda$. Lemmas 1 and 2 give
\begin{equation}
n(z)=\frac{2\zeta}{\pi\lambda^2}\,[I(0)-I(z)]
=\frac{2\zeta}{\lambda^3}\left[1-e^{-z^2/a}\right].
\end{equation}
As $z\to\infty$ this tends to $n_0=2\zeta/\lambda^3$. Since $1/a=2mkT/\hbar^2=4\pi/\lambda^2$, equation (\ref{profile}) follows. The missing width is a half-Gaussian integral,
\begin{equation}
\int_0^\infty e^{-4\pi z^2/\lambda^2}dz
=\frac12\sqrt{\frac{\pi\lambda^2}{4\pi}}=\frac\lambda4 ,
\end{equation}
which proves (\ref{dead}).

\paragraph{Remark: physical meaning.} Each state contributes a density proportional to $1-\cos(2kz)$. At the wall all the cosines equal one and cancel the uniform part. Farther away, states of different $k$ get out of step, and their cosines average to zero over a distance set by the thermal spread of $k$, which is of order $1/\lambda$. Close to the wall, expansion of the exponential gives $n\simeq4\pi n_0z^2/\lambda^2$. Half the bulk density is reached where $4\pi z^2/\lambda^2=\ln2$, that is, at
\begin{equation}
z_{1/2}=\lambda\sqrt{\frac{\ln2}{4\pi}} .
\end{equation}
In the classical limit $\hbar\to0$ at fixed $m$, $T$ and $n_0$, the layer shrinks to zero: a classical gas is uniform up to the wall.

\section{The same width from counting levels}

\paragraph{Proposition 1.} For a box with hard walls at $0$ and $L$,
\begin{equation}
Z=\sum_{j=1}^\infty e^{-a(\pi j/L)^2}
=\frac L\lambda-\frac12+\frac{2L}{\lambda}\sum_{l=1}^\infty e^{-4\pi l^2L^2/\lambda^2}.
\label{count}
\end{equation}

\paragraph{Proof.} Write $t=\lambda^2/(4L^2)$, so that $a\pi^2/L^2=\pi t$. The function $G(x)=\sum_{j=-\infty}^{\infty}e^{-\pi t(x+j)^2}$ has period one. Its Fourier coefficients are integrals over one period, and the sum over $j$ joins these into an integral over the whole line:
\begin{equation}
c_l=\int_{-\infty}^{\infty}e^{-\pi tx^2}\cos(2\pi lx)\,dx
=\frac{1}{\sqrt t}\,e^{-\pi l^2/t}.
\end{equation}
The value is twice (\ref{lemma2}) with $a\to\pi t$ and $z\to\pi l$. Setting $x=0$ in $G(x)=\sum_lc_le^{2\pi ilx}$ gives $1+2Z=t^{-1/2}\left(1+2\sum_{l\ge1}e^{-\pi l^2/t}\right)$. With $t^{-1/2}=2L/\lambda$, solving for $Z$ gives (\ref{count}).

For $L\gg\lambda$ the last sum is negligible. The number of electrons per area at fixed fugacity is then
\begin{equation}
\frac{2\zeta}{\lambda^2}Z=\frac{2\zeta}{\lambda^3}\left(L-\frac\lambda2\right)
=n_0\left(L-\frac\lambda2\right).
\end{equation}
The term $-\frac12$ arises because the integral that gives $L/\lambda$ counts $j=0$ with weight one half, as in the trapezoidal rule, while the box has no such state. This term costs a length $\lambda/2$, or $\lambda/4$ per wall. For $L=10\lambda$ the direct sum over levels gives $Z=9.500000$, as required.

\section{Fermi statistics}

\paragraph{Proposition 2.} For any fugacity, with the other assumptions unchanged, the missing width is
\begin{equation}
d=\frac\lambda4\,\frac{\ln(1+\zeta)}{f_{3/2}(\zeta)},\qquad
f_{3/2}(\zeta)=\frac2{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{e^x/\zeta+1}.
\label{fermi}
\end{equation}

\paragraph{Proof.} In Lemma 1 replace the Boltzmann occupation by the Fermi function. With $u=aq^2$, the in-plane sum becomes
\begin{equation}
\int\frac{d^2q}{(2\pi)^2}\frac1{e^{aq^2+ak^2}/\zeta+1}
=\frac1{\lambda^2}\int_0^\infty\frac{du}{e^{u+ak^2}/\zeta+1}
=\frac{W(k)}{\lambda^2},
\end{equation}
where $W(k)=\ln(1+\zeta e^{-ak^2})$, because $-\ln(1+\zeta e^{-ak^2-u})$ is an antiderivative in $u$. Thus $n(z)=(2/\pi\lambda^2)\int_0^\infty W(k)[1-\cos(2kz)]dk$, and
\begin{equation}
1-\frac{n(z)}{n_0}=\frac{C(z)}{\int_0^\infty W\,dk},\qquad
C(z)=\int_0^\infty W(k)\cos(2kz)\,dk .
\end{equation}
The inverse cosine transform is $W(k)=(4/\pi)\int_0^\infty C(z)\cos(2kz)\,dz$. At $k=0$ it gives $\int_0^\infty C\,dz=\pi W(0)/4=(\pi/4)\ln(1+\zeta)$. For the denominator, integrate by parts and set $x=ak^2$:
\begin{equation}
\int_0^\infty W\,dk=\int_0^\infty\frac{2ak^2\,dk}{e^{ak^2}/\zeta+1}
=\frac1{\sqrt a}\int_0^\infty\frac{\sqrt x\,dx}{e^x/\zeta+1}
=\frac{\pi}{\lambda}f_{3/2}(\zeta).
\end{equation}
The quotient is (\ref{fermi}). The bulk density is now $n_0=2f_{3/2}(\zeta)/\lambda^3$.

For small $\zeta$, expanding the Fermi function to second order gives $f_{3/2}\simeq\zeta-\zeta^2/2^{3/2}$, while $\ln(1+\zeta)\simeq\zeta-\zeta^2/2$. Hence
\begin{equation}
d\simeq\frac\lambda4\left[1-\left(\frac12-\frac1{2\sqrt2}\right)\zeta\right].
\end{equation}
In the opposite limit, $\eta=\ln\zeta\gg1$, the states are filled up to $x=\eta$. Then $f_{3/2}\simeq4\eta^{3/2}/(3\sqrt\pi)$ and $\ln(1+\zeta)\simeq\eta$. The Fermi wavenumber obeys $ak_F^2=\eta$, or $\sqrt\eta=\lambda k_F/(2\sqrt\pi)$, so
\begin{equation}
d\simeq\frac{3\sqrt\pi\,\lambda}{16\sqrt\eta}=\frac{3\pi}{8k_F}.
\end{equation}
The Fermi wavelength has replaced the thermal one. At the intermediate value $\zeta=3$, direct integration of the density profile and (\ref{fermi}) both give $d=0.20641\lambda$.

\section{Finite barrier and screening}

\paragraph{Proposition 3.} Let the wall be a thick barrier of height $V\gg kT$ and mass $m_b$, and define
\begin{equation}
\kappa=\frac{\sqrt{2m_bV}}{\hbar},\qquad \delta=\frac{m_b}{m\kappa}.
\end{equation}
If $\delta\ll\lambda$, the missing width in $z>0$ is $\lambda/4-\delta$ to first order in $\delta$.

\paragraph{Proof.} For energies well below $V$ the state is $A\sin(kz+\varphi)$ for $z>0$ and $Be^{\kappa z}$ for $z<0$. Continuity of $\psi$ and of $\psi'/m$ gives $(k/m)\cot\varphi=\kappa/m_b$, hence $\tan\varphi=k\delta$. Thermal wavenumbers satisfy $k\delta\ll1$, so $\varphi\simeq k\delta$ and the state is $A\sin[k(z+\delta)]$. Its extrapolated node lies at $z=-\delta$. The profile is shifted by $\delta$, and
\begin{equation}
\int_0^\infty e^{-4\pi(z+\delta)^2/\lambda^2}dz
=\frac\lambda4-\int_0^\delta e^{-4\pi s^2/\lambda^2}ds
\simeq\frac\lambda4-\delta .
\end{equation}

\paragraph{Screening.} In a doped semiconductor the missing electrons uncover donor charge $+en_0\lambda/4$ per area, so the potential cannot stay quite flat. Let the ionized donors have uniform density $n_0$ and let a gate keep the field at the wall zero. Write $\phi$ for the electrostatic potential, $\psi=e\phi/kT$ from here on, $g=e^{-4\pi z^2/\lambda^2}$, and $L_D=\sqrt{\varepsilon kT/(e^2n_0)}$ for the Debye length, with $\varepsilon$ the permittivity. If the density responds locally as $n=n_0(1-g)e^\psi$, Poisson's equation is
\begin{equation}
\psi''=-\frac{1}{L_D^2}\left[1-(1-g)e^\psi\right],\qquad \psi'(0)=0,\quad\psi(\infty)=0.
\label{poisson}
\end{equation}
For $\lambda\ll L_D$ the potential is small and the bracket is close to $g-\psi$. Multiply $\psi''-\psi/L_D^2=-g/L_D^2$ by $e^{-z/L_D}$ and integrate. Two integrations by parts turn the left side into $-\psi(0)/L_D$, so
\begin{equation}
\psi(0)=\frac1{L_D}\int_0^\infty g\,e^{-z/L_D}dz\simeq\frac{\lambda}{4L_D}.
\label{drop}
\end{equation}
Only the leading term $\lambda/(4L_D)$ is established by this argument: the dropped term $g\psi$ is of the same order as the departure of $e^{-z/L_D}$ from one and acts in the opposite direction, so the integral is no refinement of the last form. The electron energy $-e\phi$ is lowered at the wall by about $kT\lambda/(4L_D)$. Integrating (\ref{poisson}) over all $z$, with zero field at both ends, shows that the total charge vanishes: extra electrons spread over a distance of order $L_D$ make up for those missing near the wall. Equation (\ref{dead}) thus describes the bare deficit, which is distinct from this cloud when $\lambda/4\ll L_D$.

\section{Worked example: GaAs against AlGaAs at 77 K}

Take $m=0.067\,m_e$, with $m_e$ the free-electron mass, $T=77$ K and $n_0=10^{15}$ cm$^{-3}$. The material parameters here and below are rough typical values. The thermal wavelength is 32.82 nm, and
\begin{equation}
\frac\lambda4=\frac{32.82\ \mathrm{nm}}4=8.20\ \mathrm{nm}.
\end{equation}
The half-density depth is 7.71 nm. For a hard wall, equation (\ref{profile}) gives $n/n_0=0.046$ at 2 nm, 0.253 at 5 nm, 0.689 at 10 nm and 0.991 at 20 nm. Diagonalizing a finite-difference Hamiltonian in a box of length $3\lambda$ with 4000 intervals, and weighting its states by Boltzmann factors, reproduces $n/n_0$ to within $7.1\times10^{-7}$ in the half of the box next to the wall.

The missing sheet density is $10^{15}\ \mathrm{cm^{-3}}\times8.20\times10^{-7}\ \mathrm{cm}=8.2\times10^8$ cm$^{-2}$, a charge of magnitude 0.131 nC/cm$^2$. Divided by the permittivity of GaAs, this charge corresponds to an unscreened field of 115 V/cm. At 300 K with the same mass, the dead layer is 4.16 nm, smaller by the factor $\sqrt{77/300}$.

\paragraph{Barrier penetration.} For $V=0.30$ eV and $m_b=0.09\,m_e$ the decay length is $1/\kappa=1.188$ nm. Then $\delta=(0.09/0.067)\times1.188=1.60$ nm, and Proposition 3 predicts a deficit of 6.61 nm. Diagonalization with the barrier included gives 6.62 nm, 19\% below the hard-wall value. Close to the wall the density changes by a larger factor: the profile shifted by $\delta$ gives $n/n_0=0.14$ at 2 nm, against 0.046 for the hard wall. The electrons inside the barrier amount to a width of 0.018 nm at density $n_0$. Both calculations leave out the effect of the mass difference on in-plane motion, which changes the effective barrier height by a relative amount of order $kT/V$.

\paragraph{Screening.} With relative permittivity 12.9, $L_D=68.8$ nm and $\lambda/(4L_D)=0.119$. The nonlinear equation (\ref{poisson}) gives a drop of $0.122\,kT$, or 0.81 meV. The local Boltzmann factor at the wall is therefore about 1.13. These values are for the hard wall with a fixed density of ionized donors. With the profile shifted by $\delta$ the drop is about $0.097\,kT$ and the factor 1.10. With a donor binding energy near 5.8 meV some 8\% of the donors are neutral at 77 K, and their response to the potential lowers the hard-wall drop to about $0.117\,kT$. These numbers belong to a model with smoothly spread donors. At this density the mean donor spacing, $n_0^{-1/3}=100$ nm, exceeds $L_D$, and the potential of randomly placed donors varies from place to place by some tenths of $kT$, more than the drop found here. With $L_D$ made twenty times longer at fixed $\lambda$, the computed drop is 1.0012 times $\lambda/(4L_D)$, which supports (\ref{drop}) in its dilute regime.

\paragraph{Image force.} Let the relative permittivities be $\epsilon_s=12.9$ for GaAs and $\epsilon_b=12.0$ for the barrier. For a charge $q$ at $z$, represent the field in GaAs by $q$ and an image $q'$ at $-z$, and the field in the barrier by a charge $q''$ at $z$. Continuity of potential and of normal displacement requires $(q+q')/\epsilon_s=q''/\epsilon_b$ and $q-q'=q''$. Hence $q'=q(\epsilon_s-\epsilon_b)/(\epsilon_s+\epsilon_b)$, which has the sign of $q$ and repels it. The interaction energy, with the factor one half for an induced charge, is
\begin{equation}
U(z)=\frac{e^2}{16\pi\varepsilon z}\,\frac{\epsilon_s-\epsilon_b}{\epsilon_s+\epsilon_b}
=kT\,\frac{z_i}{z},\qquad z_i=0.152\ \mathrm{nm}.
\end{equation}
Multiplying $U$ by an assumed screening factor $e^{-2z/L_D}$, and the hard-wall density by $e^{-U/kT}$, adds about 0.19 nm to the deficit. This is an estimate of size, and it depends on the assumed screening: halving or doubling the decay length in that factor gives about 0.11 or 0.28 nm.

\paragraph{Statistics and band shape.} The fugacity is 0.0178, and (\ref{fermi}) lowers the dead layer by 0.26\%. For a rough gap of 1.5 eV, $kT/E_g=0.0044$; this ratio sets the order of magnitude of the neglected nonparabolicity on the GaAs side, where a band $E(1+E/E_g)=\hbar^2k^2/2m$ lowers the hard-wall width by about 0.8\%. In the barrier the electron lies about $V$ below the band edge, so the relevant ratio is $V/E_g$, roughly 0.15. A two-band barrier mass with a barrier gap between 1.5 and 2.5 eV shortens $\delta$ by 6 to 10\% and raises the finite-barrier deficit from 6.62 nm to about 6.7--6.8 nm.

\paragraph{Comparison with real junctions.} The chosen density represents lightly doped GaAs, and 77 K is the temperature of liquid nitrogen. Apart from screening, barrier penetration is the largest of the corrections to the width sized above. Screening fills in the deficit over a few Debye lengths, so the width describes the bare deficit and not the net charge of the junction. The flat-band condition is more delicate. An interface charge of about $n_0L_D=6.9\times10^9$ cm$^{-2}$ elementary charges is enough to bend the bands by roughly $kT$. Modulation-doped junctions commonly hold electron sheets of order $10^{11}$ cm$^{-2}$, far above this scale. Their electrons occupy a well formed by the interface field, and neither (\ref{profile}) nor the 8.2 nm width applies. The result is a guide to the electron density close to the wall in a lightly doped junction whose gate compensates the interface and barrier charge, with the corrections for penetration and screening included and the random donor potential left out. The numerical output below gives the main values with more digits.

\section*{Computed results}
\begin{verbatim}
Temperature: 77 K
Effective mass: 0.067 m_e
Free-electron density n0: 1.00e+15 cm^-3
Thermal energy kT: 6.635 meV
Thermal wavelength: 32.817 nm
Dead layer, lam/4: 8.204 nm
Dead layer from eigenstates: 8.204 nm
Its shift on halving the grid step: 6.5e-05 nm
Largest error of n/n0 profile: 7.1e-07
Half-density depth: 7.707 nm
n/n0 at 2 nm, formula and eigenstates: 0.0456 0.0456
n/n0 at 5 nm, formula and eigenstates: 0.2530 0.2530
n/n0 at 10 nm, formula and eigenstates: 0.6887 0.6887
n/n0 at 20 nm, formula and eigenstates: 0.9906 0.9906
Level sum for box of 10 lam: 9.500000
Missing sheet density: 8.204e+08 cm^-2
Missing charge, magnitude: 0.1314 nC/cm^2
Unscreened field of that charge: 115.1 V/cm
Dead layer at 300 K: 4.156 nm
Barrier height: 0.30 eV
Barrier mass: 0.090 m_e
Decay length in barrier, 1/kappa: 1.188 nm
Node shift into barrier: 1.596 nm
lam/4 minus node shift: 6.609 nm
Finite-barrier deficit, eigenstates: 6.623 nm
Electrons in barrier, as width at n0: 0.018 nm
Relative permittivity, GaAs: 12.9
Relative permittivity, barrier: 12.0
Debye length: 68.78 nm
Dead layer / Debye length: 0.1193
Surface energy drop, Poisson: 0.1218 kT
Same drop: 0.808 meV
Dilute test, drop*Debye/dead: 1.0012
Interface density bending bands by about kT: 6.88e+09 cm^-2
Image length: 0.152 nm
Extra deficit from image repulsion: 0.188 nm
Band density 2/lam^3: 5.659e+16 cm^-3
Fugacity: 0.0178
Dead-layer change by Fermi statistics: -0.258 %
Fugacity of degenerate test: 3.0
Its width/lam, direct and formula: 0.20641 0.20641
Band gap: 1.5 eV
kT / band gap: 0.0044
\end{verbatim}
